SMALL-SIGNAL DEPLETION CAPACITANCE FOR AN ARBITRARY DOPING PROFILE

1. Statement

A p-n junction of area A and uniform permittivity ε has a net doping profile N(x) that varies along x alone. Its depletion region extends from x = a on the p side to x = b on the n side and has the width W = b − a. Under the premises of section 2, the small-signal depletion capacitance at applied voltage V is

C(V) = εA / W(V).   (1)

The two edges follow from two conditions, neutrality and the potential drop:

∫ₐᵇ N(x) dx = 0,   (2)

V_bi − V = (q/ε) ∫ₐᵇ x N(x) dx.   (3)

The profile enters C through W alone.

2. Conventions and premises

Signs. N(x) is the donor concentration minus the acceptor concentration. The metallurgical junction lies at x = 0, with N < 0 for x < 0 (p side) and N > 0 for x > 0 (n side). The elementary charge q is positive. V is the voltage of the p contact relative to the n contact, so forward bias is positive, and V_R = −V is the reverse voltage. SI equations are used, with ε = ε_r ε₀.

P1. N(x) is piecewise continuous, and all dopants are ionised at every bias considered.

P2. Depletion approximation: the charge density is ρ = qN(x) for a < x < b and zero outside. The electric field E vanishes outside this interval.

P3. The potential drop across the depletion region, ψ = φ(b) − φ(a), equals V_bi − V. The built-in voltage V_bi does not depend on V, and ψ is positive.

P4. The voltage varies slowly enough for both edges to follow it. The carriers that an edge gives up or takes in pass through the neutral region next to it and through that region's contact.

P5. Both edges stay inside the doped layers.

Definition of C. Let Q be the charge of the depleted donors on the n side,

Q = qA ∫₀ᵇ N(x) dx.   (4)

By (2), the depleted p side carries −Q. The small-signal capacitance is the increase of Q per increase of reverse voltage:

C = dQ/dV_R = −dQ/dV = dQ/dψ.   (5)

The last equality uses P3, which gives dψ = −dV = dV_R.

3. Proof

Step 1: neutrality. Gauss's law in one dimension reads dE/dx = ρ/ε. With E(a) = 0 from P2, integration from a gives

E(x) = (q/ε) ∫ₐˣ N(s) ds for a ≤ x ≤ b.   (6)

The field must also vanish at x = b. Setting x = b in (6) gives condition (2).

Step 2: the potential drop as a first moment. Since E = −dφ/dx,

ψ = −∫ₐᵇ E dx.

The field is continuous and piecewise differentiable, so integration by parts is allowed:

ψ = −[xE]ₐᵇ + ∫ₐᵇ x (dE/dx) dx.

The bracket vanishes because E(a) = E(b) = 0. Inserting dE/dx = qN/ε gives

ψ = (q/ε) ∫ₐᵇ x N(x) dx,   (7)

and with P3 this is condition (3). The integrand is positive on both sides of the junction, because x and N change sign together. The choice of origin does not affect the integral: replacing x by x − s under the integral adds −s ∫ₐᵇ N dx, which is zero by (2).

Step 3: the voltage fixes the edges. Choose b > 0. The depleted acceptor charge between a and 0 grows strictly as a moves to the left, so (2) assigns one value of a to each b. As b increases, a decreases, and the interval of integration in (7) grows at both ends. Because the integrand is positive, ψ grows strictly with b, starting from ψ = 0 at b = 0. Each value of ψ reached within the doped layers therefore belongs to one pair of edges and to one width W.

Step 4: the change of charge. Let b change by db and a by da. Differentiating (2) with respect to its limits gives

N(b) db − N(a) da = 0.   (8)

Since N(a) < 0 and N(b) > 0, da and db have opposite signs: the region widens at both ends or shrinks at both ends. Wherever the region is depleted both before and after the change, the charge density stays qN(x). The change of charge therefore lies in the two edge strips. On the n side it is, from (4),

dQ = qA N(b) db.   (9)

For db > 0 the p-side strip has the thickness −da and the charge −qA N(a) da. By (8) this equals −dQ. The two strips thus carry opposite charges of equal magnitude.

Step 5: the change of potential drop. Differentiating (7) with respect to its limits gives

dψ = (q/ε) [b N(b) db − a N(a) da].

Equation (8) allows N(a) da to be replaced by N(b) db:

dψ = (q/ε)(b − a) N(b) db = (q/ε) W N(b) db.   (10)

Step 6: the ratio. Dividing (9) by (10) cancels q N(b) db and leaves

C = dQ/dψ = εA/W,

which is (1). At a jump of N, steps 4 and 5 hold for each direction of motion with the doping on the side into which the edge moves. That doping cancels in the ratio, so both one-sided derivatives equal εA/W, and (1) holds there too. ∎

4. The same result from the field

Differentiating (6) at a fixed x inside the depletion region, where the lower limit a is the part that moves, gives

dE = −(q/ε) N(a) da = −(q/ε) N(b) db = −dQ/(εA).

This change is the same at every x between the edges. Integrated over the width W, it changes the potential drop by W dQ/(εA). The moving limits add nothing to first order, because E vanishes at both edges. The increment of field is thus that of a parallel-plate capacitor with plates at a and b, although the field E(x) itself depends on position.

5. Consequences

(a) Slope of 1/C². From (8), da = N(b) db/N(a), and therefore

dW = db − da = [1 + N(b)/|N(a)|] db.

Division by (10) gives

dW/dψ = (ε/(qW)) [1/N(b) + 1/|N(a)|].

Since 1/C² = W²/(ε²A²), its derivative is 2W (dW/dψ)/(ε²A²). With dψ = dV_R,

d(1/C²)/dV_R = (2/(qεA²)) [1/N(b) + 1/|N(a)|].   (11)

The slope at a given bias thus yields the sum of the reciprocal dopings at the two edges. If the doping at one edge is known, (11) gives the doping at the other, while (1) gives the distance between them.

(b) Abrupt junction. Let N = −N_A for x < 0 and N = N_D for x > 0, both constant. Condition (2) becomes N_A |a| = N_D b. Together with |a| + b = W this gives

b = W N_A/(N_A + N_D),   |a| = W N_D/(N_A + N_D).   (12)

The first moment in (7) is N_A a²/2 + N_D b²/2. Inserting (12),

ψ = (q/(2ε)) W² [N_A N_D² + N_D N_A²]/(N_A + N_D)² = q N_A N_D W²/(2ε(N_A + N_D)).

Solving for the width and using (1),

W = √[2ε(V_bi + V_R)(N_A + N_D)/(q N_A N_D)],   (13)

C = A √[qε N_A N_D/(2(N_A + N_D)(V_bi + V_R))].   (14)

By (14), 1/C² is linear in V_R, and its straight line extrapolates to zero at V_R = −V_bi.

(c) Linearly graded junction. Let N = Gx with constant G > 0. Condition (2) gives b = −a = W/2, and (7) gives

ψ = (qG/ε) ∫ x² dx = qGW³/(12ε),

where the integral runs from −W/2 to W/2. Hence

W = [12ε(V_bi + V_R)/(qG)]^(1/3).

Equation (1) then makes C proportional to (V_bi + V_R)^(−1/3). The exponent differs from the −1/2 of the abrupt junction, while the relation C = εA/W is the same for both.

6. Numerical illustration: abrupt silicon junction under reverse bias

The junction has N_A = 10¹⁷ cm⁻³, N_D = 10¹⁶ cm⁻³ and V_R = 5 V. The static dielectric constant of silicon is ε_r = 11.7 at 300 K (compiled value, Ioffe Institute). The built-in voltage V_bi = 0.75 V and the area A = 10⁻⁴ cm² are assumed parameters, so the results below belong to this model junction.

Potential drop: ψ = V_bi + V_R = 5.75 V.

Width from (13): W = 904 nm.

Edges from (12): b = 822 nm on the n side and |a| = 82.2 nm on the p side.

Capacitance from (1): C = εA/W = 1.15 pF.

Now let the reverse voltage rise by δV = 0.01 V. To first order, the depleted charge on each side grows in magnitude by C δV. By (9), the n-side edge moves outward by C δV/(qA N_D) = 0.715 nm. The p-side edge moves outward by C δV/(qA N_A) = 0.0715 nm. The two strips hold equal and opposite charges, and the distance W between them sets the capacitance.